# Oxide growth by diffusion and interface reaction: the Deal–Grove law: test program

```python
# Result under test: an oxide fed by gas transport, diffusion and reaction in
# series obeys x^2 + A x = B (t + t0), to leading order in eps = Cstar/N, with
#   A = 2 D (1/k + 1/h),  B = 2 D Cstar/N,  t0 = (xi^2 + A xi)/B.
# x: oxide thickness, xi: its value at t = 0, D: oxidant diffusivity in oxide,
# k: reaction coefficient, h: gas-film coefficient referred to the oxide,
# Cstar: dissolved concentration in equilibrium with the gas,
# N: oxidant molecules built into unit volume of oxide.
# Working units: nm, s, K. Concentrations in the solver are divided by Cstar.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf


def coefficients(D, k, h, eps):
    return 2 * D * (1 / k + 1 / h), 2 * D * eps


def thickness(A, B, xi, t):
    return -A / 2 + np.sqrt(A**2 / 4 + xi**2 + A * xi + B * t)


def full_growth(D, k, h, eps, xi, times, cells=40):
    """Time-dependent diffusion with a moving reacting face, no steady flux.
    The grid coordinate s = y/x runs from the gas side (0) to the solid (1)."""
    s = np.linspace(0, 1, cells + 1)
    ds = 1 / cells
    flux = 1 / (1 / k + 1 / h + xi / D)
    start = 1 - flux / h - flux * xi * s / D

    def rates(t, state):
        c, x = state[:-1], state[-1]
        speed = eps * k * c[-1]
        slope_gas = -(x / D) * h * (1 - c[0])
        slope_solid = -(x / D) * (k + speed) * c[-1]
        p = np.concatenate(([c[1] - 2 * ds * slope_gas], c,
                            [c[-2] + 2 * ds * slope_solid]))
        slope = (p[2:] - p[:-2]) / (2 * ds)
        curvature = (p[2:] - 2 * p[1:-1] + p[:-2]) / ds**2
        return np.append(D * curvature / x**2 + s * speed / x * slope, speed)

    sol = solve_ivp(rates, (0, times[-1]), np.append(start, xi),
                    method="Radau", t_eval=times, rtol=1e-9, atol=1e-10)
    assert sol.success
    return sol.y[-1], sol.y[:-1, -1]


# ---- inputs of the example: rough typical values for steam on silicon ----
T = 1273.15
pressure_torr = 760.0
D = 6.0e4                  # nm^2/s
k = 500.0                  # nm/s
Cstar = 0.03               # nm^-3, equal to 3e19 cm^-3
gas_D = 10.0               # cm^2/s
film_mm = 10.0
density = 2.2              # g/cm^3
molar_mass = 60.08         # g/mol
xi, t_end = 20.0, 7200.0
target = 500.0

n_oxide = density / molar_mass * const.N_A * 1e-21
N = 2 * n_oxide            # two water molecules per SiO2 unit
a_si = const.physical_constants["lattice parameter of silicon"][0] * 1e9
n_si = 8 / a_si**3
eps = Cstar / N
gas_density = pressure_torr * const.torr / (const.k * T) * 1e-27
h_gas = gas_D * 1e14 / (film_mm * 1e6)
h = h_gas * gas_density / Cstar
A, B = coefficients(D, k, h, eps)
t0 = (xi**2 + A * xi) / B
x_end = thickness(A, B, xi, t_end)

# ---- test: numerical flux balances and quadrature against the law ----
h_test = 1000.0            # comparable with k, so that the film matters


def balanced_rate(x):
    # unknowns: concentration at the gas side and at the reacting face
    matrix = np.array([[h_test + D / x, -D / x], [-D / x, D / x + k]])
    c_outer, c_inner = np.linalg.solve(matrix, np.array([h_test, 0.0]))
    return eps * k * c_inner


A_test, B_test = coefficients(D, k, h_test, eps)
x_test = thickness(A_test, B_test, xi, t_end)
time_sum = quad(lambda x: 1 / balanced_rate(x), xi, x_test)[0]
assert abs(time_sum / t_end - 1) < 1e-8

# ---- test: A and B read off the full diffusion problem ----
sample_times = np.linspace(t_end / 12, t_end, 12)


def fitted_coefficients(D_value, eps_value):
    x, _ = full_growth(D_value, k, h_test, eps_value, xi, sample_times)
    slope, intercept = np.polyfit(x + xi, sample_times / (x - xi), 1)
    return intercept / slope, 1 / slope


A_fit, B_fit = fitted_coefficients(D, eps)
A_half, B_half = fitted_coefficients(D, eps / 2)
A_fast, B_fast = fitted_coefficients(2 * D, eps)
assert abs(A_fit / A_test - 1) < 5e-3 and abs(B_fit / B_test - 1) < 3e-3
assert abs(A_half / A_fit - 1) < 5e-3 and abs(B_half / B_fit - 0.5) < 3e-3
assert abs((B_fast / A_fast) / (B_fit / A_fit) - 1) < 5e-3
assert abs(B_fast / B_fit - 2) < 6e-3

# ---- test: departure from the law is proportional to eps ----


def lag(eps_value):
    t = t_end * eps / eps_value          # keeps B t fixed
    x, c = full_growth(D, k, h, eps_value, xi, [t])
    return x_end - x[-1], c[-1]


lag_real, c_end_full = lag(eps)
lag_2, _ = lag(0.02)
lag_4, _ = lag(0.04)
assert lag_real > 0
assert abs(lag_4 / lag_2 - 2) < 0.1
assert abs(lag_real / eps / (lag_2 / 0.02) - 1) < 0.05

# ---- test: similarity solution for fast reaction and supply ----


def similarity_root(e):
    return brentq(lambda z: np.sqrt(np.pi) * z * np.exp(z**2) * erf(z) - e,
                  1e-8, 2, xtol=1e-14)


factor_small = 4 * similarity_root(0.01)**2 / (2 * 0.01)
assert abs(factor_small - (1 - 0.01 / 3)) < 0.01**2
x_pair, _ = full_growth(1.0, 1e4, 1e4, 0.5, 1.0, [500.0, 1000.0])
slope_full = (x_pair[1]**2 - x_pair[0]**2) / 500
slope_similarity = 4 * similarity_root(0.5)**2
assert abs(slope_full / slope_similarity - 1) < 2e-3

# ---- test: limits and local growth exponent at x = A/2 ----
tau_mid = ((A / 2)**2 + A * A / 2) / B
step = 1e-4
exponent = (np.log(thickness(A, B, 0, tau_mid * np.exp(step)))
            - np.log(thickness(A, B, 0, tau_mid * np.exp(-step)))) / (2 * step)
assert abs(exponent - 0.75) < 1e-6
linear_only = B / A * (t_end + t0)
parabolic_only = np.sqrt(B * (t_end + t0))
assert x_end < min(linear_only, parabolic_only)
tau_thin, tau_thick = 1e-4 * A**2 / B, 1e6 * A**2 / B
assert abs(thickness(A, B, 0, tau_thin) / (B / A * tau_thin) - 1) < 2e-4
assert abs(thickness(A, B, 0, tau_thick) / np.sqrt(B * tau_thick) - 1) < 1e-3


# ---- example: state of the oxide at start and end ----
def inner_fraction(x):
    return 1 / (1 + k / h + k * x / D)


assert abs(c_end_full / inner_fraction(x_end) - 1) < 3e-3
rate_start = eps * k * inner_fraction(xi)
rate_end = eps * k * inner_fraction(x_end)
time_target = (target**2 + A * target) / B - t0
silicon_used = (x_end - xi) * n_oxide / n_si

# ---- neglected effects, as changes of the final thickness ----
kB_eV = const.k / const.e
E_B, E_BA, dT = 0.8, 2.0, 5.0           # rough activation energies in eV
shift = (1 / T - 1 / (T + dT)) / kB_eV
B_hot = B * np.exp(E_B * shift)
A_hot = B_hot / (B / A * np.exp(E_BA * shift))
change_hot = thickness(A_hot, B_hot, xi, t_end) - x_end
change_steam = thickness(A, 0.9 * B, xi, t_end) - x_end
face_ratio, doping_ratio, early = 1.7, 2.0, 10.0
A_face, _ = coefficients(D, k / face_ratio, h, eps)
A_doped, _ = coefficients(D, k * doping_ratio, h, eps)
change_face = thickness(A_face, B, xi, t_end) - x_end
change_doped = thickness(A_doped, B, xi, t_end) - x_end
change_early = thickness(A, B, xi + early, t_end) - x_end
change_film = x_end - thickness(2 * D / k, B, xi, t_end)
free_energy = 3.4                       # rough, eV released per SiO2 formed
reverse_ratio = np.exp(-free_energy / (2 * kB_eV * T))

print(f"temperature = {T:.2f} K; pressure = {pressure_torr:.0f} Torr")
print(f"diffusivity D = {D:.3g} nm^2/s; reaction k = {k:.0f} nm/s")
print(f"dissolved water C* = {Cstar:.3f} nm^-3")
print(f"oxide density = {density:.1f} g/cm^3; M = {molar_mass:.2f} g/mol")
print(f"SiO2 units n_ox = {n_oxide:.2f} nm^-3; N = {N:.2f} nm^-3")
print(f"silicon atoms n_Si = {n_si:.2f} nm^-3")
print(f"n_ox/n_Si = {n_oxide/n_si:.3f}; eps = C*/N = {eps:.3e}")
print(f"gas diffusivity = {gas_D:.0f} cm^2/s; film = {film_mm:.0f} mm")
print(f"gas density C_G = {gas_density:.3e} nm^-3")
print(f"h_g = {h_gas:.2e} nm/s; h = {h:.2e} nm/s; k/h = {k/h:.1e}")
print(f"initial oxide = {xi:.0f} nm; time = {t_end:.0f} s")
print(f"A = {A:.1f} nm; A/2 = {A/2:.1f} nm")
print(f"B = {B:.2f} nm^2/s = {B*3600e-6:.3f} um^2/h")
print(f"B/A = {B/A:.4f} nm/s; t0 = {t0:.1f} s")
print(f"final thickness = {x_end:.1f} nm = {x_end/1000:.3f} um")
print(f"silicon consumed in this run = {silicon_used:.1f} nm")
print(f"time to {target:.0f} nm = {time_target:.0f} s"
      f" = {time_target/3600:.2f} h")
print(f"linear limit alone = {linear_only:.0f} nm")
print(f"parabolic limit alone = {parabolic_only:.1f} nm")
print(f"resistance 1/k = {1/k:.2e} s/nm; 1/h = {1/h:.2e} s/nm")
print(f"x/D at start = {xi/D:.2e} s/nm; at end = {x_end/D:.2e} s/nm")
print(f"C_i/C* at start = {inner_fraction(xi):.3f};"
      f" at end = {inner_fraction(x_end):.3f}")
print(f"growth rate start = {rate_start:.4f} nm/s; end = {rate_end:.4f} nm/s")
print(f"diffusion time x^2/D at end = {x_end**2/D:.2f} s")
print(f"growth time x/(dx/dt) at end = {x_end/rate_end:.0f} s")
print(f"growth exponent at x = A/2: {exponent:.4f}")
print(f"test film h = {h_test:.0f} nm/s: A law = {A_test:.2f} nm,"
      f" full = {A_fit:.2f} nm")
print(f"same test: B law = {B_test:.3f} nm^2/s, full = {B_fit:.3f} nm^2/s")
print(f"half C*: A ratio = {A_half/A_fit:.4f}, B ratio = {B_half/B_fit:.4f}")
print(f"double D: B/A ratio = {(B_fast/A_fast)/(B_fit/A_fit):.4f},"
      f" B ratio = {B_fast/B_fit:.4f}")
print(f"lag behind law: eps 0.02: {lag_2:.3f} nm; eps 0.04: {lag_4:.3f} nm")
print(f"similarity factor at eps 0.01 = {factor_small:.6f}")
print(f"eps 0.5: d(x^2)/dt / D full = {slope_full:.4f},"
      f" similarity = {slope_similarity:.4f}")
print("Changes of final thickness from neglected effects:")
print(f"unsteady diffusion: {-lag_real:+.4f} nm")
print(f"gas film, against no film: {change_film:+.4f} nm")
print(f"temperature +{dT:.0f} K (E_B {E_B:.1f} eV, E_B/A {E_BA:.1f} eV):"
      f" {change_hot:+.1f} nm")
print(f"steam pressure lower by 10 %: {change_steam:+.1f} nm")
print(f"slower crystal face, k/{face_ratio:.1f}: {change_face:+.1f} nm")
print(f"heavy doping, k*{doping_ratio:.0f}: {change_doped:+.1f} nm")
print(f"extra early growth of {early:.0f} nm: {change_early:+.1f} nm")
print(f"reaction free energy released = {free_energy:.1f} eV per SiO2")
print(f"equilibrium steam/hydrogen pressure ratio = {reverse_ratio:.1e}")
print("every check passed")
```

It prints:

```
temperature = 1273.15 K; pressure = 760 Torr
diffusivity D = 6e+04 nm^2/s; reaction k = 500 nm/s
dissolved water C* = 0.030 nm^-3
oxide density = 2.2 g/cm^3; M = 60.08 g/mol
SiO2 units n_ox = 22.05 nm^-3; N = 44.10 nm^-3
silicon atoms n_Si = 49.94 nm^-3
n_ox/n_Si = 0.442; eps = C*/N = 6.802e-04
gas diffusivity = 10 cm^2/s; film = 10 mm
gas density C_G = 5.764e-03 nm^-3
h_g = 1.00e+08 nm/s; h = 1.92e+07 nm/s; k/h = 2.6e-05
initial oxide = 20 nm; time = 7200 s
A = 240.0 nm; A/2 = 120.0 nm
B = 81.63 nm^2/s = 0.294 um^2/h
B/A = 0.3401 nm/s; t0 = 63.7 s
final thickness = 659.3 nm = 0.659 um
silicon consumed in this run = 282.3 nm
time to 500 nm = 4469 s = 1.24 h
linear limit alone = 2470 nm
parabolic limit alone = 770.0 nm
resistance 1/k = 2.00e-03 s/nm; 1/h = 5.20e-08 s/nm
x/D at start = 3.33e-04 s/nm; at end = 1.10e-02 s/nm
C_i/C* at start = 0.857; at end = 0.154
growth rate start = 0.2915 nm/s; end = 0.0524 nm/s
diffusion time x^2/D at end = 7.24 s
growth time x/(dx/dt) at end = 12589 s
growth exponent at x = A/2: 0.7500
test film h = 1000 nm/s: A law = 360.00 nm, full = 359.98 nm
same test: B law = 81.626 nm^2/s, full = 81.606 nm^2/s
half C*: A ratio = 1.0000, B ratio = 0.5001
double D: B/A ratio = 1.0000, B ratio = 2.0000
lag behind law: eps 0.02: 2.409 nm; eps 0.04: 4.780 nm
similarity factor at eps 0.01 = 0.996682
eps 0.5: d(x^2)/dt / D full = 0.8641, similarity = 0.8641
Changes of final thickness from neglected effects:
unsteady diffusion: -0.0825 nm
gas film, against no film: -0.0026 nm
temperature +5 K (E_B 0.8 eV, E_B/A 2.0 eV): +15.0 nm
steam pressure lower by 10 %: -38.7 nm
slower crystal face, k/1.7: -64.6 nm
heavy doping, k*2: +51.5 nm
extra early growth of 10 nm: +1.9 nm
reaction free energy released = 3.4 eV per SiO2
equilibrium steam/hydrogen pressure ratio = 1.9e-07
every check passed
```
